# Positive static conductance and a growing oscillation in a GaAs diode

## The diode and its model

An n-type GaAs diode has its cathode at $x=0$ and its anode at $x=L$. Electrons drift towards $+x$. $E>0$ is the magnitude of the field, which points towards the cathode, and $J>0$ is the magnitude of the total current density. The donor density $n_0$ is uniform, diffusion is left out, and the drift velocity $v(E)>0$ follows the local field at once. Poisson's equation and the total current are then

$$\varepsilon\,\partial_x E=e(n-n_0),\qquad J=e\,n\,v(E)+\varepsilon\,\partial_t E .$$

Eliminating $n$ gives

$$\varepsilon\,v(E)\,\partial_x E=J-e n_0 v(E)-\varepsilon\,\partial_t E. \tag{1}$$

The injecting cathode holds $E(0)=E_c$, whatever the current. All fields in the diode lie on a falling branch of the velocity curve, taken as a straight line:

$$v(E)=v_c-\mu\,(E-E_c),\qquad \frac{dv}{dE}=-\mu<0 .$$

The static dielectric constant of GaAs is 12.87 at 300 K (compiled value, Rakita 2019). The transport parameters are assumed: $n_0=$ 10¹⁴ cm$^{-3}$, $\mu=$ 2000 cm$^2$/(V s), $v_c=$ 2 × 10⁷ cm/s and $E_c=$ 3.5 kV/cm. The model diode has length 10 µm and area $A=$ 10⁻⁴ cm$^2$, and carries 350 A/cm$^2$.

Two combinations set the scale:

$$\gamma=\frac{e n_0\mu}{\varepsilon},\qquad r=\frac{J}{e n_0 v_c}.$$

Here $\gamma=$ 2.81 × 10¹⁰ s$^{-1}$ and $r=$ 1.092. Let $\tau$ be the transit time from the cathode, so $dx=v\,d\tau$, and let $y=\gamma\tau$. The static form of (1) becomes $dv/dy=v-r v_c$, with the solution

$$v=v_c\,u(y),\quad u(y)=r-(r-1)e^{y},\qquad E=E_c+\frac{v_c}{\mu}(r-1)(e^{y}-1).$$

Because $r>1$, the field rises all the way to the anode.  The full transit phase $\theta=\gamma T$ follows from the length:

$$\frac{\gamma L}{v_c}=r\theta-(r-1)(e^{\theta}-1).$$

The root with $v>0$ throughout is $\theta=$ 1.637, so $T=$ 58.2 ps. The anode field is 7.32 kV/cm, and the voltage $V=\int_0^L E\,dx$ is 4.77 V.

An ideal dc voltage source feeds the diode through a series resistance $R_s=$ 11.749 Ω and a series inductance $L_s=$ 0.23991 nH. The mended derivation shows how these two values were chosen. The question is whether a small current disturbance $i(t)$ dies out.

## An attempt with a wrong conclusion

**This attempt is wrong. Steps 1 and 2 hold; step 3 contains the error.**

**Step 1: the sign of the static conductance.** In steady state, differentiate (1) with respect to $J$ at fixed $x$. With $P=v\,\partial E/\partial J$ and $v'=dv/dE$, the terms combine into

$$\varepsilon\frac{dP}{dx}=1-\frac{e n_0 v'}{v}\,P,\qquad P(0)=0 .$$

The solution is

$$P(x)=\frac1\varepsilon\int_0^x \exp\!\left[-\frac{e n_0}{\varepsilon}\int_{\xi}^{x}\frac{v'}{v}\,dx''\right]d\xi .$$

The integrand is positive for either sign of $v'$. Hence $\partial E/\partial J>0$ at every $x>0$, and

$$\frac{dV}{dJ}=\int_0^L\frac{\partial E}{\partial J}\,dx>0 .$$

This is Shockley's positive-conductance theorem. Its premises are a steady state, no diffusion, $v>0$ and a cathode field that does not depend on $J$.

**Step 2: the static resistance.** On the straight branch the exponential is $e^{y-y'}$, where $y'$ is the transit phase at $\xi$. With $R_c=v_c/(\varepsilon A\gamma^2)$,

$$R_0=\frac1A\frac{dV}{dJ}=R_c\left[r(e^\theta-1-\theta)-(r-1)(\theta e^\theta-e^\theta+1)\right].$$

This gives $R_0=$ 519 Ω, a positive value.

**Step 3: the circuit.** For a disturbance $i\propto e^{st}$, the loop equation is written as

$$(sL_s+R_s+R_0)\,i=0. \tag{2}$$

Its root is $s=-(R_s+R_0)/L_s$, which is negative.

**Wrong answer:** the disturbance decays with a time constant of 0.452 ps, and positive static conductance guarantees stability.

## The symptom

Drive the same diode from a current source and raise the current by a small step $\Delta I$ at $t=0$. The current stays finite, so by (1) $\partial_t E$ stays finite and the field cannot jump. Just after the step the voltage is therefore unchanged. Equation (2), however, treats the diode as a resistor $R_0$, whose voltage would jump by $R_0\Delta I$.

The time scale shows the same conflict. Just after the step, the change $E_1$ of the field is still zero, and (1) leaves $\varepsilon\,\partial_t E_1=\Delta I/A$. The voltage starts to rise at the rate $L\,\Delta I/(\varepsilon A)$. At this initial rate it would take

$$\frac{R_0\,\varepsilon A}{L}$$

or 59.2 ps to reach $R_0\Delta I$. The predicted decay is over in a shorter time than that. The wrong answer thus relies on a resistive voltage that the diode has had no time to build up.

## The faulty line

The faulty line is (2). The quantity $R_0$ compares two completed steady states. It is the value at $s=0$ of an impedance $Z(s)$, and (2) uses it at another $s$. The correct loop equation is

$$sL_s+R_s+Z(s)=0. \tag{3}$$

Placing the capacitance $C=\varepsilon A/L$ in parallel with $R_0$ removes the voltage jump, but does not repair the argument. That combination has the real part

$$\frac{R_0}{1+(\omega R_0C)^2}>0$$

at every angular frequency $\omega$. The sign of the real part of $Z$ has to come from the time-dependent equation.

## The mended derivation

**Linearise.** Put $E=E_0(x)+E_1(x)e^{st}$ and let the current density change by $J_1e^{st}$. To first order, (1) gives

$$\varepsilon v\frac{dE_1}{dx}+\varepsilon v'\frac{dE_0}{dx}E_1=J_1-e n_0v'E_1-\varepsilon sE_1,\qquad E_1(0)=0 .$$

With $W=vE_1$ the left side is $\varepsilon v\,dW/dx$ divided by $v$, that is, $\varepsilon\,dW/dx$. Multiplying by $v$ and using $v\,d/dx=d/d\tau$,

$$\varepsilon\frac{dW}{d\tau}=vJ_1-(e n_0v'+\varepsilon s)W. \tag{4}$$

At $s=0$ this is the equation of step 1, with $W=J_1P$. The new term $\varepsilon sW$ carries the dynamics.

**Integrate.** On the straight branch $e n_0v'=-\varepsilon\gamma$. Define $b=1-s/\gamma$. Then

$$W(y)=\frac{J_1v_c}{\varepsilon\gamma}\int_0^y u(y')\,e^{b(y-y')}\,dy' .$$

The voltage change is $V_1=\int_0^L E_1\,dx=\int_0^T W\,d\tau$. Dividing by the current change $AJ_1$ gives

$$Z(s)=R_c\int_0^\theta dy\int_0^y dy'\,u(y')\,e^{b(y-y')},$$

and, after both integrations,

$$Z(s)=R_c\left\{\frac{r(e^{b\theta}-1-b\theta)}{b^2}-\frac{r-1}{1-b}\left[e^\theta-1-\frac{e^{b\theta}-1}{b}\right]\right\}. \tag{5}$$

The limit $b\to1$ returns $R_0$. For large positive $s$, $sZ(s)$ tends to $L/(\varepsilon A)$, in agreement with the initial voltage rise found above.

**Read the sign.** At $s=i\omega$,

$$\mathrm{Re}\,Z(i\omega)=R_c\int_0^\theta dy\int_0^y dy'\,u(y')\,e^{y-y'}\cos\!\left[\frac{\omega}{\gamma}(y-y')\right].$$

The static integral has no cosine, and its integrand is positive. With the cosine, contributions of both signs appear once $\omega T>\pi/2$, and the proof of step 1 then no longer fixes the sign. At 20 GHz, where $\omega T=$ 7.31, equation (5) gives

- $\mathrm{Re}\,Z=$ −13.7 Ω,
- $\mathrm{Im}\,Z=$ −16.1 Ω.

The diode with positive static resistance has negative resistance at this frequency. The parallel combination of $R_0$ and $C$ would give 9.23 Ω for the real part, which has the wrong sign.

**Find a growing mode.** Negative resistance at one frequency does not by itself establish growth in a given circuit. Equation (3) has to be satisfied with a positive real part of $s$. Choose

$$s_*=\kappa+i\omega,\qquad \kappa>0,$$

with $\kappa=$ 5 × 10⁹ s$^{-1}$ and $\omega/2\pi=$ 20 GHz. The imaginary and real parts of (3) then fix the two circuit elements:

$$L_s=-\frac{\mathrm{Im}\,Z(s_*)}{\omega},\qquad R_s=-\mathrm{Re}\,Z(s_*)-\kappa L_s .$$

From (5), $\mathrm{Re}\,Z(s_*)=$ −12.948 Ω and $\mathrm{Im}\,Z(s_*)=$ −30.148 Ω. These values give the $R_s$ and $L_s$ stated at the start, and both are positive. The circuit is therefore an ordinary resistor and inductor in series with the diode.

The complex conjugate of $s_*$ is also a root, because (3) has real coefficients. Together the two roots form a real disturbance proportional to $e^{\kappa t}\cos\omega t$.

**Corrected answer:** the steady state is unstable in this circuit. A small oscillation at 20 GHz grows by a factor $e$ every 200 ps, as long as it remains small enough for the linearised equation.

## Size of the error

| Quantity | From the faulty line | From the mended derivation |
|---|---:|---:|
| Resistance at the chosen frequency (Ω) | 519 | −13.7 |
| Exponential rate in the circuit (s$^{-1}$) | −2.21 × 10¹² | 5 × 10⁹ |
| Power taken by the diode (µW) | 260 | −6.85 |

The last row is $\frac12 I_1^2\,\mathrm{Re}\,Z$ for a sinusoidal current of amplitude $I_1=$ 1 mA at 20 GHz. Its negative entry means that the diode delivers ac power to the circuit.

The resistance is wrong by 533 Ω. The error in the rate changes the verdict: within 1 ns the amplitude of the mode grows by a factor of 148, where the faulty line predicts decay.

## What the theorem still says about stability

For real $s\ge0$, the factor multiplying $W$ in (4) is real. Its integrating factor is positive, and so $Z(s)>0$, by the same argument as in step 1. With $L_s>0$ and $R_s>0$, equation (3) then has no real root $s\ge0$. Under the stated premises, the positive-conductance argument excludes growth without oscillation in this series circuit. It does not exclude complex roots with a positive real part, and the diode treated here has such a pair.

